# Orbital residuals: second order in the total energy, first order in densities and Hellmann-Feynman forces

## One orbital, two levels

Let a real symmetric Hamiltonian $H$ have two normalized eigenvectors $\psi_1,\psi_2$ with energies $\varepsilon_1<\varepsilon_2$ and gap $\Delta=\varepsilon_2-\varepsilon_1$. One electron should occupy $\psi_1$, but an iterative solver has stopped at the normalized vector

$$\phi=\cos\vartheta\,\psi_1+\sin\vartheta\,\psi_2 .$$

Hartree atomic units are used throughout. The energy assigned to $\phi$ is its Rayleigh quotient. Since $\langle\psi_2|H|\psi_1\rangle=0$, it has no cross term:

$$\theta=\langle\phi|H|\phi\rangle=\varepsilon_1\cos^2\vartheta+\varepsilon_2\sin^2\vartheta=\varepsilon_1+\Delta\sin^2\vartheta .$$

The solver does not know $\vartheta$. What it can compute is the residual $r=(H-\theta)\phi$. With $\varepsilon_1-\theta=-\Delta\sin^2\vartheta$ and $\varepsilon_2-\theta=\Delta\cos^2\vartheta$,

$$r=-\Delta\sin^2\vartheta\cos\vartheta\,\psi_1+\Delta\cos^2\vartheta\sin\vartheta\,\psi_2=\Delta\sin\vartheta\cos\vartheta\,(-\sin\vartheta\,\psi_1+\cos\vartheta\,\psi_2).$$

The bracket is a unit vector, so $r$ has the signed length $\varrho=\Delta\sin\vartheta\cos\vartheta$. The energy error is then, exactly,

$$\delta E=\Delta\sin^2\vartheta=\frac{\varrho^2}{\Delta\cos^2\vartheta}=\frac{\varrho^2}{\varepsilon_2-\theta}.$$

For any other real symmetric operator $O$, with $O_{ij}=\langle\psi_i|O|\psi_j\rangle$, the cross term survives. Using $\cos^2\vartheta-1=-\sin^2\vartheta$,

$$\delta O=\langle\phi|O|\phi\rangle-O_{11}=2O_{12}\sin\vartheta\cos\vartheta+(O_{22}-O_{11})\sin^2\vartheta=\frac{2O_{12}}{\Delta}\,\varrho+(O_{22}-O_{11})\sin^2\vartheta .$$

For small $\vartheta$ the angle is $\varrho/\Delta$, the energy error is $\varrho^2/\Delta$, and the error of $O$ is $2O_{12}\varrho/\Delta$. The energy is the special case $O=H$, in which $O_{12}=0$. The density at a point has $O=|\mathbf r\rangle\langle\mathbf r|$ and $O_{12}=\psi_1(\mathbf r)\psi_2(\mathbf r)$, which is not zero in general. A force has $O=-\partial H/\partial R_z$, whose element $O_{12}$ is again not zero in general.

Two conditions are already visible. The residual also vanishes at $\vartheta=\pi/2$, where $\phi$ is the wrong eigenvector, so a small residual means a small error only if $\varepsilon_2-\theta$ is not small. And the prefactor of $\delta O$ contains $O_{12}$ as well as $1/\Delta$: if symmetry makes $O_{12}$ vanish there is no first-order error, and if $O_{12}$ itself depends on the gap the naive $1/\Delta$ scaling changes. With many levels the orders in the residual stay as found here, but the gap only bounds the prefactors, and under self-consistency it has to be replaced by the lowest eigenvalue of the orbital Hessian.

## First derivation: projection on the exact eigenvectors

### Setting

$H$ is a fixed Hermitian $N\times N$ matrix in a fixed orthonormal basis, with eigenvalues $\varepsilon_1\le\dots\le\varepsilon_N$. The lowest $n$ states are singly occupied, and $N-n\ge n$. Their eigenvectors are the columns of $U_o$ (index $i,j$), the remaining ones the columns of $U_v$ (index $a,b$), and $E_o,E_v$ are the diagonal matrices of the corresponding eigenvalues. The gap is $\Delta=\varepsilon_{n+1}-\varepsilon_n>0$. The exact density matrix is $P_0=U_oU_o^\dagger$ and the exact energy $E_0=\operatorname{tr}HP_0$. The norm $\|A\|$ is the Frobenius norm, $\|A\|^2=\operatorname{tr}A^\dagger A$.

The approximate orbitals are the columns of an $N\times n$ matrix $\Phi$ with $\Phi^\dagger\Phi=1$. They define

$$P=\Phi\Phi^\dagger,\qquad E=\operatorname{tr}HP,\qquad R=(1-P)H\Phi .$$

A unitary mixing $\Phi\to\Phi Q'$ leaves $P$, $E$ and $\|R\|$ unchanged, so the orbitals may be taken as Ritz vectors: $\Phi^\dagger H\Phi=\Theta=\operatorname{diag}(\theta_1\le\dots\le\theta_n)$. Then $R=H\Phi-\Phi\Theta$. The one assumption on the quality of $\Phi$ is

$$\delta=\varepsilon_{n+1}-\theta_n>0 ,$$

which generalizes the condition $\varepsilon_2-\theta>0$ above. The components of $\Phi$ in the exact occupied and empty spaces are $C=U_o^\dagger\Phi$ and $S=U_v^\dagger\Phi$. Completeness, $U_oU_o^\dagger+U_vU_v^\dagger=1$, turns $\Phi^\dagger\Phi=1$ into

$$C^\dagger C+S^\dagger S=1 .$$

### The residual controls the error of the subspace

Multiply $R=H\Phi-\Phi\Theta$ from the left by $U_v^\dagger$ and use $U_v^\dagger H=E_vU_v^\dagger$:

$$R^v\equiv U_v^\dagger R=E_vS-S\Theta,\qquad R^v_{ai}=(\varepsilon_a-\theta_i)\,S_{ai}. \tag{1}$$

Every factor $\varepsilon_a-\theta_i$ is at least $\delta$, and $\|R^v\|\le\|R\|$ because $R^v$ is a projection of $R$. Hence

$$\|S\|\le\|R\|/\delta . \tag{2}$$

The quantity $\delta$ is close to the gap. The minimax characterization of eigenvalues gives $\theta_i\ge\varepsilon_i$ for each $i$, since $\theta_i$ is the same minimax taken over the smaller family of subspaces inside the span of $\Phi$. The non-negative differences $\theta_i-\varepsilon_i$ add up to $\delta E=E-E_0$, so $0\le\theta_n-\varepsilon_n\le\delta E$ and $\Delta-\delta E\le\delta\le\Delta$.

### Principal angles

Write the singular value decomposition $S=Z\,s\,V^\dagger$, with $Z$ an $(N-n)\times n$ matrix with orthonormal columns, $V$ unitary and $s=\operatorname{diag}(s_k)$, $s_k\ge0$. Then $(CV)^\dagger(CV)=1-V^\dagger S^\dagger SV=1-s^2\equiv c^2$, so the columns of $CV$ are orthogonal with lengths $c_k=\sqrt{1-s_k^2}$. No $c_k$ vanishes: otherwise the $k$th column of $\Phi V$ would lie wholly in the empty space and have a Rayleigh quotient of at least $\varepsilon_{n+1}$, while every vector in the span of $\Phi$ has a quotient of at most $\theta_n<\varepsilon_{n+1}$. Therefore $Y=CVc^{-1}$ is unitary, and

$$S=Z\,s\,V^\dagger,\qquad C=Y\,c\,V^\dagger .$$

The $s_k$ and $c_k$ are the sines and cosines of the $n$ angles between the trial and exact subspaces, and $\|S\|^2=\sum_ks_k^2$. The problem is $n$ copies of the two-level rotation, from column $k$ of $U_oY$ towards column $k$ of $U_vZ$, except that those columns are not eigenvectors.

### Density matrix and observables

In the exact eigenbasis the blocks of $\delta P=P-P_0$ are

$$\delta P_{vo}=SC^\dagger\equiv\Gamma,\qquad \delta P_{vv}=SS^\dagger=Zs^2Z^\dagger,\qquad \delta P_{oo}=CC^\dagger-1=-Ys^2Y^\dagger ,$$

and $\delta P_{ov}=\Gamma^\dagger$. The off-diagonal block $\Gamma=Z\,sc\,Y^\dagger$ is of first order in the angles. The diagonal blocks are of second order and have traces $\pm\|S\|^2$. Since $P^2=P$, $P_0^2=P_0$ and $\operatorname{tr}PP_0=\|C\|^2=n-\|S\|^2$,

$$\|\delta P\|^2=2n-2\operatorname{tr}PP_0=2\|S\|^2,\qquad \|\delta P\|=\sqrt2\,\|S\|\le\sqrt2\,\|R\|/\delta . \tag{3}$$

For a Hermitian $O$ with extreme eigenvalues $O_{\min},O_{\max}$,

$$\delta O=\operatorname{tr}O\,\delta P=2\operatorname{Re}\sum_{ai}O_{ia}\Gamma_{ai}+\Big[\operatorname{tr}(O_{vv}Zs^2Z^\dagger)-\operatorname{tr}(O_{oo}Ys^2Y^\dagger)\Big]. \tag{4}$$

Each trace in the bracket is $\sum_ks_k^2$ times an expectation value of $O$ in a unit vector, so each lies between $O_{\min}\|S\|^2$ and $O_{\max}\|S\|^2$. The first term is bounded by the Cauchy-Schwarz inequality and $\|\Gamma\|^2=\sum_ks_k^2c_k^2\le\|S\|^2$. Together,

$$|\delta O|\le2\|O_{vo}\|\,\|S\|+(O_{\max}-O_{\min})\|S\|^2 . \tag{5}$$

To express $\Gamma$ through the residual, multiply (1) from the right by $C^\dagger$ and define $\tilde R=R^vC^\dagger$, the residual with its orbital index referred to the exact occupied states: $E_v\Gamma-S\Theta C^\dagger=\tilde R$. The occupied projection of the residual is $R^o=U_o^\dagger R=E_oC-C\Theta$, whose adjoint gives $\Theta C^\dagger=C^\dagger E_o-R^{o\dagger}$. Substituting,

$$E_v\Gamma-\Gamma E_o=\tilde R-SR^{o\dagger}.$$

The last term is small. From $\Phi^\dagger R=0$ follows $C^\dagger R^o+S^\dagger R^v=0$, so $R^o=-(C^\dagger)^{-1}S^\dagger R^v$ is of order $\|S\|\|R\|$, and $SR^{o\dagger}$ is of third order in the residual. Therefore

$$\Gamma_{ai}=\frac{\tilde R_{ai}}{\varepsilon_a-\varepsilon_i}+O(R^3),\qquad \delta O=2\operatorname{Re}\sum_{ai}\frac{O_{ia}\tilde R_{ai}}{\varepsilon_a-\varepsilon_i}+O(R^2). \tag{6}$$

Degeneracies inside the occupied or inside the empty space do no harm, because only occupied-empty differences appear in denominators. With $O=|\mathbf r\rangle\langle\mathbf r|$, $O_{ia}=\psi_i^*(\mathbf r)\psi_a(\mathbf r)$ and (6) is the density error $\delta\rho(\mathbf r)$.

For the force, let $H$ depend on a nuclear coordinate $R_z$ while the basis does not, and set $W=\partial H/\partial R_z$. Differentiating $P_0^2=P_0$ gives $P_0'=P_0'P_0+P_0P_0'$. Sandwiching this between two factors $P_0$ gives $P_0P_0'P_0=2P_0P_0'P_0=0$, and between two factors $1-P_0$ gives zero directly, so $P_0'$ has only off-diagonal blocks. As $H$ has none, $\operatorname{tr}HP_0'=0$ and

$$F_0=-\frac{dE_0}{dR_z}=-\operatorname{tr}WP_0 .$$

This is the Hellmann-Feynman theorem; the repulsion between nuclei does not depend on the orbitals and is left out. A calculation that stops early evaluates $-\operatorname{tr}WP$, and its error is (6) with $O=-W$.

### Energy

Put $O=H$ in (4). Now $O_{ia}=0$, the first-order term is absent, and the bracket is the whole error. With $\lambda^v_k=(Z^\dagger E_vZ)_{kk}\ge\varepsilon_{n+1}$ and $\lambda^o_k=(Y^\dagger E_oY)_{kk}\le\varepsilon_n$, both being weighted means of eigenvalues,

$$\delta E=\sum_ks_k^2\,g_k,\qquad g_k=\lambda^v_k-\lambda^o_k\ge\Delta . \tag{7}$$

This gives the lower bound $\delta E\ge\Delta\|S\|^2$. To connect with the residual define $Q=\sum_{ai}|R^v_{ai}|^2/(\varepsilon_a-\theta_i)$. By (1),

$$Q=\sum_{ai}(\varepsilon_a-\theta_i)|S_{ai}|^2=\operatorname{tr}(E_vSS^\dagger)-\operatorname{tr}(\Theta S^\dagger S)=\sum_ks_k^2\big[\lambda^v_k-(V^\dagger\Theta V)_{kk}\big],$$

where $S^\dagger S=Vs^2V^\dagger$ was used. Inserting completeness in $\Theta=\Phi^\dagger H\Phi$ gives $\Theta=C^\dagger E_oC+S^\dagger E_vS$, hence $(V^\dagger\Theta V)_{kk}=c_k^2\lambda^o_k+s_k^2\lambda^v_k$. The bracket becomes $(1-s_k^2)\lambda_k^v-c_k^2\lambda_k^o=c_k^2g_k$, so

$$Q=\sum_ks_k^2c_k^2\,g_k . \tag{8}$$

All terms in (7) and (8) are non-negative and $1-s_{\max}^2\le c_k^2\le1$. Each denominator in the definition of $Q$ is at least $\delta$. Therefore, exactly,

$$Q\le\delta E\le\frac{Q}{1-s_{\max}^2},\qquad Q\le\frac{\|R\|^2}{\delta}. \tag{9}$$

$Q$ has a second exact form. From $\Gamma=Z\,sc\,Y^\dagger$ follow $\Gamma\Gamma^\dagger=Zs^2c^2Z^\dagger$ and $\Gamma^\dagger\Gamma=Ys^2c^2Y^\dagger$, so

$$\sum_{ai}(\varepsilon_a-\varepsilon_i)|\Gamma_{ai}|^2=\operatorname{tr}E_v\Gamma\Gamma^\dagger-\operatorname{tr}E_o\Gamma^\dagger\Gamma=\sum_ks_k^2c_k^2g_k=Q .$$

With (6) and (9),

$$\delta E=\sum_{ai}\frac{|\tilde R_{ai}|^2}{\varepsilon_a-\varepsilon_i}+O(R^4). \tag{10}$$

The same form of $Q$ links the two kinds of error without reference to the residual. Write the first term of (4) as $2\operatorname{Re}\sum[O_{ia}/\sqrt{\varepsilon_a-\varepsilon_i}]\,[\sqrt{\varepsilon_a-\varepsilon_i}\,\Gamma_{ai}]$ and apply Cauchy-Schwarz. It is at most $\sqrt{2\alpha Q}\le\sqrt{2\alpha\,\delta E}$ in size, with $\alpha=2\sum_{ai}|O_{ai}|^2/(\varepsilon_a-\varepsilon_i)$, which is minus twice the coefficient of the second-order perturbation energy for $H+\lambda O$.

The program printed after this text asserts (2), (3), (5), (7), (8), (9) and the lower bound, the identities to $10^{-10}$, on 40 random complex trial spaces with sines up to 0.282. The Hamiltonian is a one-dimensional model: two Gaussian wells $-V_0\exp[-(x-R_{1,2})^2/2\sigma^2]$ with $V_0=4$ Ha and $\sigma=0.7$ bohr, on 201 grid points of spacing 0.1 bohr, with three occupied states. It also asserts the Hellmann-Feynman formula against a finite difference of the eigenvalue sum.

### When the gap is the actual prefactor

In (6) and (10) each component of the residual is divided by its own excitation energy. The gap sets the worst case, $\delta E\to\|R\|^2/\Delta$ and $\|\delta P\|\to\sqrt2\|R\|/\Delta$, which is reached only if all of $\tilde R$ sits in elements with $\varepsilon_a-\varepsilon_i=\Delta$. If the levels $n$ and $n+1$ are not degenerate, that is the single element $a=n+1$, $i=n$. One solver approaches this case as it converges. Shift-invert subspace iteration replaces $\Phi$ by an orthonormal basis of the span of $(H-\sigma_0)^{-1}\Phi$ with $\sigma_0<\varepsilon_1$. The matrix $X=SC^{-1}$ is unchanged by orthonormalization, which multiplies $S$ and $C$ from the right by the same matrix. Under the step, $C\to(E_o-\sigma_0)^{-1}C$ and $S\to(E_v-\sigma_0)^{-1}S$, so

$$X_{ai}\to\frac{\varepsilon_i-\sigma_0}{\varepsilon_a-\sigma_0}\,X_{ai}.$$

The largest factor, $q=(\varepsilon_n-\sigma_0)/(\varepsilon_{n+1}-\sigma_0)$, belongs to the pair across the gap, which therefore outlives all other components if it is present at the start. In the double well the third and fourth levels are a tunnelling pair, and the gap shrinks with the well separation $d$. Iterating from random vectors with $\sigma_0=-4$ Ha until $\|R\|<10^{-5}$ Ha gives the following.

| $d$ (bohr) | $\Delta$ (Ha) | $\Vert R\Vert$ (Ha) | $\delta E$ (Ha) | $\Vert\delta P\Vert$ | $\delta F$ (Ha/bohr) |
|---|---|---|---|---|---|
| 3 | 0.4114 | 9.402e-6 | 2.149e-10 | 3.232e-5 | −5.969e-6 |
| 4 | 0.1232 | 9.676e-6 | 7.601e-10 | 1.111e-4 | 2.405e-6 |
| 5 | 0.0357 | 9.911e-6 | 2.751e-9 | 3.925e-4 | 8.844e-7 |

The iteration counts are 81, 304 and 799. For $d=5$ bohr, $\|R\|^2/\Delta=(9.911\times10^{-6})^2/0.0357=2.75\times10^{-9}$ Ha and $\sqrt2\|R\|/\Delta=3.93\times10^{-4}$, as in the table. Both ratios print as 1.000 at all three separations and are asserted to equal one within 5 %.

The last column, the error of the force on the left well, falls as the gap closes, although the density error grows as $1/\Delta$. It agrees with formula (6), which gives $-5.969\times10^{-6}$, $2.406\times10^{-6}$ and $8.878\times10^{-7}$ Ha/bohr, so the matrix element of $W$ must fall faster than the gap. That follows from two commutators in the continuum. Let $g,u$ be the third and fourth states, which have opposite parity, and $W_{1,2}=\partial V/\partial R_{1,2}$, so that $W_1+W_2=-V'(x)$. From $[\partial_x,H]=V'$ follows $\langle u|V'|g\rangle=(\varepsilon_g-\varepsilon_u)\langle u|\partial_x|g\rangle$, that is $\langle u|W_1+W_2|g\rangle=\Delta\langle u|\partial_x|g\rangle$. From $[H,x]=-\partial_x$ follows $\langle u|\partial_x|g\rangle=-\Delta\,x_{ug}$. Reflection gives $W_1(-x)=-W_2(x)$, and $ug$ is odd, so $W_1$ and $W_2$ have equal elements. Hence

$$\langle u|W_1|g\rangle=-\tfrac12\Delta^2x_{ug},\qquad \delta F=-\frac{2\langle u|W_1|g\rangle\tilde R_{ug}}{\Delta}=\Delta\,x_{ug}\tilde R_{ug}.$$

For well-separated wells $|x_{ug}|\approx d/2$, since $g$ and $u$ are the even and odd combinations of states centred at $\mp d/2$. The estimate $\Delta\,(d/2)\|R\|$ is $0.4114\times1.5\times9.402\times10^{-6}=5.80\times10^{-6}$, $0.1232\times2\times9.676\times10^{-6}=2.38\times10^{-6}$ and $0.0357\times2.5\times9.911\times10^{-6}=8.85\times10^{-7}$ Ha/bohr, within 3 % of the first-order values. This comparison is made here by hand and is not asserted in the program. The sign of $\delta F$ depends on the random start. When the wells are well separated, the soft error moves charge from one well to the other, and a nearly symmetric charge centred on a well hardly pushes it. At $d=3$ bohr the moved charge is noticeably off-centre and the cancellation is less complete. So the force error is first order in the residual, but its prefactor here is $\Delta\,|x_{ug}|$, which falls as the gap closes.

At $d=5$ bohr the computed force error lies $3.4\times10^{-9}$ Ha/bohr below the first-order value, a difference of 0.4 % of that value. The second-order term of (4) is $-\|S\|^2(W_{uu}-W_{gg})$, and $W_{uu}-W_{gg}=\partial\Delta/\partial R_1=-\partial\Delta/\partial d$ by the Hellmann-Feynman theorem for each level. If the gap decays exponentially in $d$ at the rate $\ln(0.1232/0.0357)=1.24$ bohr$^{-1}$, this is $0.044$ Ha/bohr, and with $\|S\|^2=(3.925\times10^{-4})^2/2=7.7\times10^{-8}$ the term is $-3.4\times10^{-9}$ Ha/bohr, which accounts for the difference.

For a fixed Hamiltonian, the energy error is of second order in the orbital residual, while density and force errors are in general of first order, with the gap bounding the prefactors. It remains to treat Hamiltonians that depend on the orbitals, where the lowest eigenvalue of the orbital Hessian replaces the gap, and to work through the example of helium.
